# Elmore Delay Is Unchanged by a Resistive Link Between Balanced Nodes: a program that tests the result

```python
"""
Result under test: in a network of resistors and grounded capacitors driven by
one voltage source, with no resistor to ground, a resistor added between two
nodes leaves every Elmore delay unchanged if and only if the two nodes had
equal Elmore delay.

Symbols: v_k(t) response of node k to a 1 V source step; Elmore delay
T_k = integral of (1 - v_k) dt; G conductance matrix of the undriven nodes;
caps capacitances to ground; second moment M_k = integral of t^2 dv_k/dt dt.
Units inside the program: kOhm, fF, ps, V, mA, fC (kOhm * fF = ps).
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

SOURCE, GROUND = -1, -2
FORK, A, B, D = 0, 1, 2, 3


def matrices(branches, n):
    """Conductance matrix and the currents fed in by a 1 V source."""
    G, feed = np.zeros((n, n)), np.zeros(n)
    for p, q, res in branches:
        for x, y in ((p, q), (q, p)):
            if x >= 0:
                G[x, x] += 1 / res
                if y >= 0:
                    G[x, y] -= 1 / res
                elif y == SOURCE:
                    feed[x] += 1 / res
    return G, feed


def elmore(branches, caps):
    return np.linalg.solve(matrices(branches, len(caps))[0], caps)


def normalised_delay(branches, caps):
    """Mean response time and final voltages when leaks to ground exist."""
    G, feed = matrices(branches, len(caps))
    final = np.linalg.solve(G, feed)
    return np.linalg.solve(G, caps * final) / final, final


def simulate(branches, caps, final=None, coupling=None):
    """Integrate the branch currents in time, without the matrix G.
    Returns delay areas, second moments, net charge in the last branch.
    coupling: capacitances (already within caps) to a neighbour wire that
    falls from 1 V to 0 V with a time constant of 10 ps."""
    n = len(caps)
    final = np.ones(n) if final is None else final
    p = np.array([br[0] for br in branches]) % (n + 2)
    q = np.array([br[1] for br in branches]) % (n + 2)
    res = np.array([br[2] for br in branches])

    def rhs(t, y):
        pot = np.concatenate((y[:n], [0.0, 1.0]))
        cur = (pot[p] - pot[q]) / res
        inflow = (np.bincount(q, cur, n + 2) - np.bincount(p, cur, n + 2))[:n]
        if coupling is not None:
            inflow = inflow - coupling * np.exp(-t / 10.0) / 10.0
        short = 1 - y[:n] / final
        return np.concatenate((inflow / caps, short, 2 * t * short, [cur[-1]]))

    t_end = 35 * max(elmore(branches, caps).max(), 10.0)
    sol = solve_ivp(rhs, (0, t_end), np.zeros(3 * n + 1), method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    y = sol.y[:, -1]
    return y[n:2 * n], y[2 * n:3 * n], y[-1]


def modes(branches, caps):
    """1 - v_k(t) = sum over m of amp[k, m] exp(-rate[m] t)."""
    root = np.sqrt(caps)
    G = matrices(branches, len(caps))[0]
    rate, U = np.linalg.eigh(G / np.outer(root, root))
    return rate, (U / root[:, None]) * (U.T @ root)


def half_times(branches, caps):
    rate, amp = modes(branches, caps)
    top = 5 * elmore(branches, caps).max()
    return np.array([brentq(lambda t: amp[k] @ np.exp(-rate * t) - 0.5, 0, top)
                     for k in range(4)])


# ---------------- worked example: on-chip clock wiring ----------------
rho, width, height = 4e-8, 40e-9, 100e-9          # Ohm m, m, m
r_um = rho / (width * height) * 1e-6 / 1e3        # kOhm per um
c_um = 0.2                                        # fF per um
driver = 0.2                                      # kOhm
loads = np.array([5.0, 10.0, 0.0, 15.0])          # fF at fork, a, b, d
WIRES = [(FORK, A, 100.0), (FORK, B, 50.0), (B, D, 100.0)]   # lengths in um
link_um = 40.0
link_res = r_um * link_um


def build(wires, sections=1):
    """Each wire becomes equal sections with half capacitance at each end."""
    branches, caps = [(SOURCE, FORK, driver)], list(loads)
    for p, q, length in wires:
        here, piece = p, length / sections
        for s in range(sections):
            if s == sections - 1:
                there = q
            else:
                there = len(caps)
                caps.append(0.0)
            branches.append((here, there, r_um * piece))
            caps[here] += c_um * piece / 2
            caps[there] += c_um * piece / 2
            here = there
    return branches, np.array(caps)


base, caps = build(WIRES)
link = [(A, B, link_res)]
T0 = elmore(base, caps)
assert abs(T0[A] - T0[B]) < 1e-10

# Delays and second moments from the time-domain definition.
area0, second0, _ = simulate(base, caps)
area1, second1, charge1 = simulate(base + link, caps)
G0 = matrices(base, 4)[0]
G1 = matrices(base + link, 4)[0]
assert np.allclose(area0, T0, atol=1e-4)
assert np.allclose(area1, area0, atol=1e-4)
assert abs(charge1) < 1e-4
assert np.allclose(second0, 2 * np.linalg.solve(G0, caps * T0), rtol=1e-5)
assert np.allclose(second1, 2 * np.linalg.solve(G1, caps * T0), rtol=1e-5)
assert np.max(np.abs(second1 - second0)) > 1.0
for other in (0.1, 4.0):
    area, _, charge = simulate(base + [(A, B, other)], caps)
    assert np.allclose(area, area0, atol=1e-4) and abs(charge) < 1e-4

# Short-circuit limit: a and b made one node.
merged = [(SOURCE, 0, driver), (0, 1, base[1][2]), (0, 1, base[2][2]),
          (1, 2, base[3][2])]
area_m = simulate(merged, np.array([caps[0], caps[A] + caps[B], caps[D]]))[0]
assert np.allclose(area_m, area0[[FORK, A, D]], atol=1e-4)

# Unbalanced link between a and d: update formula against the transient.
R0 = np.linalg.inv(G0)
b = np.array([0.0, 1.0, 0.0, -1.0])
g = 1 / link_res
r_ad = b @ R0 @ b
T_ad = T0 - g * (b @ T0) / (1 + g * r_ad) * (R0 @ b)
area_ad, _, charge_ad = simulate(base + [(A, D, link_res)], caps)
assert np.allclose(area_ad, T_ad, atol=1e-4)
assert abs(b @ area_ad - (b @ T0) / (1 + g * r_ad)) < 1e-4
assert abs(charge_ad - g * (area_ad[D] - area_ad[A])) < 1e-3
assert np.max(np.abs(area_ad - area0)) > 1.0

# Random meshed networks, tuned to balance by adding one capacitance.
rng = np.random.default_rng(7)
worst_random, n_random = 0.0, 4
for _ in range(n_random):
    mesh = [(k, (k + 1) % 6, rng.uniform(0.3, 2)) for k in range(6)]
    mesh += [(SOURCE, 0, rng.uniform(0.3, 1)), (SOURCE, 3, rng.uniform(0.3, 1)),
             (0, 2, rng.uniform(0.3, 2))]
    cm = rng.uniform(5, 30, 6)
    Tm, Rm = elmore(mesh, cm), np.linalg.inv(matrices(mesh, 6)[0])
    lo, hi = (1, 4) if Tm[1] < Tm[4] else (4, 1)
    cm[lo] += (Tm[hi] - Tm[lo]) / (Rm[lo, lo] - Rm[hi, lo])
    before = simulate(mesh, cm)[0]
    after, _, q_net = simulate(mesh + [(1, 4, rng.uniform(0.2, 2))], cm)
    assert abs(before[1] - before[4]) < 1e-3 and abs(q_net) < 1e-3
    worst_random = max(worst_random, np.max(np.abs(after - before)))
assert worst_random < 1e-3

# A leak to ground can break the theorem, even for equal normalised delays.
leak_res = 5.0
leaky = base + [(A, GROUND, leak_res)]


def leak_gap(ca):
    trial = caps.copy()
    trial[A] = ca
    d = normalised_delay(leaky, trial)[0]
    return d[A] - d[B]


caps_leak = caps.copy()
caps_leak[A] = brentq(leak_gap, 1.0, 200.0)
d0, f0 = normalised_delay(leaky, caps_leak)
d1, f1 = normalised_delay(leaky + link, caps_leak)
assert np.allclose(simulate(leaky, caps_leak, f0)[0], d0, atol=1e-3)
assert np.allclose(simulate(leaky + link, caps_leak, f1)[0], d1, atol=1e-3)
assert np.max(np.abs(d1 - d0)) > 0.1

# Waveforms: 50% delays and the current that flows to and fro in the link.
half0, half1 = half_times(base, caps), half_times(base + link, caps)
rate, amp = modes(base + link, caps)
t = np.linspace(0, 1500, 30001)
decay = np.exp(-np.outer(rate, t))
current = (amp[B] - amp[A]) @ decay / link_res     # from a to b, mA
step = t[1] - t[0]
q_forward = np.sum(np.maximum(current, 0)) * step
q_back = np.sum(np.maximum(-current, 0)) * step
assert abs(q_forward - q_back) < 1e-4 and q_forward > 1e-3

# Finely divided wires: same Elmore delays, but different 50% delays.
fine, caps_fine = build(WIRES, 20)
assert np.allclose(elmore(fine, caps_fine)[:4], T0, atol=1e-9)
assert np.allclose(elmore(fine + link, caps_fine)[:4], T0, atol=1e-9)
half_f0 = half_times(fine, caps_fine)
half_f1 = half_times(fine + link, caps_fine)

# ---------------- neglected effects ----------------
link_cap = c_um * link_um
caps_link = caps.copy()
caps_link[[A, B]] += link_cap / 2
real_link, caps_real = build(WIRES + [(A, B, link_um)], 20)
assert np.allclose(elmore(real_link, caps_real)[:4],
                   elmore(base + link, caps_link), atol=1e-9)

T_link = elmore(base, caps_link)
extra_b = (T_link[A] - T_link[B]) / (R0[B, B] - R0[A, B])
caps_tuned = caps_link.copy()
caps_tuned[B] += extra_b
tuned0 = simulate(base, caps_tuned)[0]
tuned1 = simulate(base + link, caps_tuned)[0]
assert extra_b > 0 and np.allclose(tuned0, tuned1, atol=1e-4)

coupled = np.zeros(4)
coupled[[FORK, A]] = 0.5 * c_um * WIRES[0][2] / 2
caps_neighbour = caps + coupled
assert np.allclose(simulate(base, caps, coupling=coupled)[0],
                   elmore(base, caps_neighbour), atol=1e-3)
assert np.allclose(simulate(base + link, caps, coupling=coupled)[0],
                   elmore(base + link, caps_neighbour), atol=1e-3)

temp_coeff, hotter = 0.003, 20.0
hot = list(base)
hot[1] = (FORK, A, base[1][2] * (1 + temp_coeff * hotter))
weak_factor = 1.3
weak = [(SOURCE, FORK, driver * weak_factor)] + base[1:]
cases = [("link capacitance", base, caps_link),
         ("opposite neighbour", base, caps_neighbour),
         ("hotter wire to a", hot, caps), ("weaker driver", weak, caps)]

leak_nA = 100.0
gate_res = 1.0 / (leak_nA * 1e-9) / 1e3
gates = base + [(A, GROUND, gate_res), (D, GROUND, gate_res)]
dg0, fg0 = normalised_delay(gates, caps)
dg1, fg1 = normalised_delay(gates + link, caps)
induct_um = 1.0                                    # pH per um


def row(values, digits=3):
    return "  ".join(f"{x:.{digits}f}" for x in values)


print(f"resistivity {rho*1e8:.1f} uOhm cm; section "
      f"{width*1e9:.0f} x {height*1e9:.0f} nm")
print(f"wire: {r_um*1e3:.2f} Ohm/um, {c_um:.2f} fF/um; driver {driver*1e3:.0f} Ohm")
print("wire lengths fork-a, fork-b, b-d (um):", row([w[2] for w in WIRES], 0))
print("wire resistances (Ohm):", row([br[2] * 1e3 for br in base[1:]], 0))
print("Node order in all lists: fork, a, b, d")
print("loads (fF):", row(loads, 1))
print("node capacitances (fF):", row(caps, 1))
print(f"link a-b: {link_um:.0f} um, {link_res*1e3:.0f} Ohm")
print("Elmore, matrix, no link (ps):", row(T0))
print("Elmore, transient, no link (ps):", row(area0))
print("Elmore, transient, link a-b (ps):", row(area1))
print("Elmore, a and b merged: fork, ab, d (ps):", row(area_m))
print("second moment, no link (ps^2):", row(second0, 1))
print("second moment, link a-b (ps^2):", row(second1, 1))
print("spread, no link (ps):", row(np.sqrt(second0 - area0**2)))
print("spread, link a-b (ps):", row(np.sqrt(second1 - area1**2)))
print("50% delay, no link (ps):", row(half0))
print("50% delay, link a-b (ps):", row(half1))
print(f"link charge a to b {q_forward:.4f} fC, b to a {q_back:.4f} fC (1 V step, undivided wires)")
print(f"largest link current (ideal step, undivided wires) {np.max(np.abs(current))*1e3:.2f} uA")
print(f"Unbalanced link a-d, {link_res*1e3:.0f} Ohm:")
print(f"  resistance seen between a and d {r_ad*1e3:.0f} Ohm")
print("  Elmore, formula (ps):", row(T_ad))
print("  Elmore, transient (ps):", row(area_ad))
print(f"  T_a - T_d before {b@T0:.3f} ps, after {b@area_ad:.3f} ps")
print(f"  net charge a to d {charge_ad:.3f} fC")
print(f"random meshes: {n_random}; largest delay change {worst_random:.1e} ps")
print(f"Leak of {leak_res:.0f} kOhm at a, C_a tuned to {caps_leak[A]:.3f} fF:")
print("  final voltages, no link (V):", row(f0))
print("  normalised delay, no link (ps):", row(d0))
print("  normalised delay, link a-b (ps):", row(d1))
print("Neglected effects; change = largest caused by link resistor")
print(f"  inputs: link {link_cap:.1f} fF; coupling {coupled.sum():.1f} fF")
print(f"  inputs: {hotter:.0f} K at {temp_coeff:.3f}/K; driver x {weak_factor:.1f}")
for name, net, cc in cases:
    t_before, t_after = elmore(net, cc), elmore(net + link, cc)
    print(f"  {name}, no link (ps):", row(t_before))
    print(f"    with link (ps): {row(t_after)}; change "
          f"{np.max(np.abs(t_after - t_before)):.3f}")
print(f"  load added at b to rebalance {extra_b:.3f} fF")
print("  rebalanced, without link resistor (ps):", row(tuned0))
print("  rebalanced, with link resistor (ps):", row(tuned1))
print(f"  gate leak {leak_nA:.0f} nA at a and d: sag {np.max(1-fg0)*1e3:.3f} mV, "
      f"change {np.max(np.abs(dg1-dg0)):.1e} ps")
print(f"  inductance {induct_um:.1f} pH/um: L/R = {induct_um/(r_um*1e3):.2f} ps")
print("  50% delay, 20 sections, no link (ps):", row(half_f0))
print("  50% delay, 20 sections, link (ps):", row(half_f1))
print("OK")
```

Running it gives:

```
resistivity 4.0 uOhm cm; section 40 x 100 nm
wire: 10.00 Ohm/um, 0.20 fF/um; driver 200 Ohm
wire lengths fork-a, fork-b, b-d (um): 100  50  100
wire resistances (Ohm): 1000  500  1000
Node order in all lists: fork, a, b, d
loads (fF): 5.0  10.0  0.0  15.0
node capacitances (fF): 20.0  20.0  15.0  25.0
link a-b: 40 um, 400 Ohm
Elmore, matrix, no link (ps): 16.000  36.000  36.000  61.000
Elmore, transient, no link (ps): 16.000  36.000  36.000  61.000
Elmore, transient, link a-b (ps): 16.000  36.000  36.000  61.000
Elmore, a and b merged: fork, ab, d (ps): 16.000  36.000  61.000
second moment, no link (ps^2): 1242.0  2682.0  3307.0  6357.0
second moment, link a-b (ps^2): 1242.0  3010.9  3142.5  6192.5
spread, no link (ps): 31.401  37.229  44.844  51.342
spread, link a-b (ps): 31.401  41.412  42.971  49.714
50% delay, no link (ps): 3.746  24.405  17.652  46.346
50% delay, link a-b (ps): 3.754  21.003  20.035  47.319
link charge a to b 2.1124 fC, b to a 2.1124 fC (1 V step, undivided wires)
largest link current (ideal step, undivided wires) 153.06 uA
Unbalanced link a-d, 400 Ohm:
  resistance seen between a and d 2500 Ohm
  Elmore, formula (ps): 16.000  44.621  31.690  48.069
  Elmore, transient (ps): 16.000  44.621  31.690  48.069
  T_a - T_d before -25.000 ps, after -3.448 ps
  net charge a to d 8.621 fC
random meshes: 4; largest delay change 7.2e-11 ps
Leak of 5 kOhm at a, C_a tuned to 24.000 fF:
  final voltages, no link (V): 0.968  0.806  0.968  0.968
  normalised delay, no link (ps): 14.839  34.839  34.839  59.839
  normalised delay, link a-b (ps): 14.717  35.122  34.484  59.484
Neglected effects; change = largest caused by link resistor
  inputs: link 8.0 fF; coupling 10.0 fF
  inputs: 20 K at 0.003/K; driver x 1.3
  link capacitance, no link (ps): 17.600  41.600  39.600  64.600
    with link (ps): 17.600  40.547  40.126  65.126; change 1.053
  opposite neighbour, no link (ps): 18.000  43.000  38.000  63.000
    with link (ps): 18.000  40.368  39.316  64.316; change 2.632
  hotter wire to a, no link (ps): 16.000  37.200  36.000  61.000
    with link (ps): 16.000  36.551  36.306  61.306; change 0.649
  weaker driver, no link (ps): 20.800  40.800  40.800  65.800
    with link (ps): 20.800  40.800  40.800  65.800; change 0.000
  load added at b to rebalance 4.000 fF
  rebalanced, without link resistor (ps): 18.400  42.400  42.400  67.400
  rebalanced, with link resistor (ps): 18.400  42.400  42.400  67.400
  gate leak 100 nA at a and d: sag 0.190 mV, change 6.8e-04 ps
  inductance 1.0 pH/um: L/R = 0.10 ps
  50% delay, 20 sections, no link (ps): 2.856  24.521  17.630  46.621
  50% delay, 20 sections, link (ps): 2.876  20.665  20.030  47.538
OK
```
